# Oxygen plasma without ions can still damage silicon dioxide: verification in Python

```python
# Result under test: with no ions at all, 130 nm light from an oxygen plasma can
# excite electron-hole pairs in SiO2, and trapped holes then shift the flat band.
#   photon energy            E = h c / wavelength, compared with the gap
#   absorbed fraction        1 - exp(-alpha d)
#   fluence under the film   flux * time * (1 - r^N) / (1 - r), r = exp(-alpha_f g)
#   trapped holes            n = N_t (1 - exp(-sigma F)), F = hole fluence
#   flat-band shift          -q n [(d - s)/eps_ox + d_f/eps_f]
# d, d_f: oxide and deposited-film thickness; g: growth per cycle; N: cycles;
# N_t: trap density per area; sigma: capture cross-section;
# s: distance of the trapped-charge centroid from the silicon.
# Material and plasma parameters are rough typical values. SI units inside.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp

q, h, c, eps0 = const.e, const.h, const.c, const.epsilon_0
nm = 1e-9
per_cm = 1e2
per_cm2 = 1e4

wavelength = 130 * nm
gap_eV = 9.0
d_ox = 10 * nm
growth = 0.1 * nm
cycles = 100
d_film = cycles * growth
alpha_ox = 1e5 * per_cm
alpha_film = 1e6 * per_cm
flux = 1e13 * per_cm2
exposure = 5.0
hole_yield = 0.05            # holes reaching the trap layer per absorbed photon
trap_density = 1e12 * per_cm2
cross_section = 1e-14 / per_cm2
centroid = 1 * nm
k_ox, k_film = 3.9, 9.0      # static relative permittivities
temperature = 473.0
breakdown = 10.0             # MV/cm, rough

photon_eV = h * c / wavelength / q
cutoff = h * c / (gap_eV * q)
assert photon_eV > gap_eV

# --- Two-band excitation: time propagation against the golden rule ---
# Here hbar = 1, energies are in eV and times in 1/eV.
spacing = 0.005
transitions = gap_eV + spacing * (np.arange(600) + 0.5)
weights = np.sqrt(transitions - gap_eV)
norm = np.sum(weights) * spacing
tau = 20.0


def excited_population(drive_eV, coupling):
    dt = 0.05
    phase = np.exp(-1j * transitions * dt)
    lower = np.ones(len(transitions), dtype=complex)
    upper = np.zeros(len(transitions), dtype=complex)
    for t in np.arange(-6 * tau, 6 * tau + dt / 2, dt):
        angle = (coupling * np.exp(-t**2 / (2 * tau**2))
                 * np.cos(drive_eV * t) * dt)
        co, si = np.cos(angle), np.sin(angle)
        lower, upper = (co * lower - 1j * si * upper,
                        (co * upper - 1j * si * lower) * phase)
    return np.sum(weights * np.abs(upper)**2) * spacing / norm


coupling = 1e-3
pop_above = excited_population(photon_eV, coupling)
sub_gap_eV = gap_eV - 0.5
pop_below = excited_population(sub_gap_eV, 10 * coupling)
golden = (2 * np.pi * (coupling / 2)**2 * np.sqrt(photon_eV - gap_eV) / norm
          * tau * np.sqrt(np.pi))
# One percent covers the finite pulse bandwidth and slight depletion.
assert abs(pop_above / golden - 1) < 0.01
assert pop_below < 1e-8 * pop_above

# --- Energy given to atomic motion: photon and ion ---
mp.mp.dps = 40
rest_eV = mp.mpf(15.999 * const.atomic_mass * c**2 / q)
E_in = mp.mpf(photon_eV)


def energy_mismatch(E_out):
    # Photon scattered straight back; momentum conservation fixes the recoil.
    return E_in + rest_eV - E_out - mp.sqrt(rest_eV**2 + (E_in + E_out)**2)


E_back = mp.findroot(energy_mismatch, (E_in, E_in * (1 - mp.mpf('1e-8'))))
recoil_numeric = float(E_in - E_back)
recoil_eV = float(2 * E_in**2 / (rest_eV + 2 * E_in))
assert abs(recoil_numeric / recoil_eV - 1) < 1e-10


def collision_transfer(m_ion, m_atom):
    # Head-on collision with exponential repulsion, velocity Verlet.
    x1, x2, v1, v2, dt = -20.0, 0.0, 1.0, 0.0, 0.005
    force = 10 * np.exp(-(x2 - x1))
    for _ in range(100000):
        v1 -= 0.5 * dt * force / m_ion
        v2 += 0.5 * dt * force / m_atom
        x1 += dt * v1
        x2 += dt * v2
        force = 10 * np.exp(-(x2 - x1))
        v1 -= 0.5 * dt * force / m_ion
        v2 += 0.5 * dt * force / m_atom
        if x2 - x1 > 20 and v2 > v1:
            break
    return m_atom * v2**2 / m_ion


ion_fraction = 4 * 2 * 1 / (2 + 1)**2     # O2 ion striking an O atom
assert abs(collision_transfer(2.0, 1.0) - ion_fraction) < 1e-4

# --- Absorption: wave equation against the single-pass law ---
k0 = 2 * np.pi / wavelength
N_ox = 1.9 + 1j * alpha_ox / (2 * k0)
N_film = 2.2 + 1j * alpha_film / (2 * k0)
N_si = 0.3 + 1.5j


def march(state, index, thickness, outputs=None):
    # Integrate E'' = -index^2 E towards the surface; length unit is 1/k0.
    def rhs(u, y):
        return [-y[1], index**2 * y[0]]
    sol = solve_ivp(rhs, (0, k0 * thickness), np.array(state, dtype=complex),
                    t_eval=outputs, rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y


def power(field, slope):
    return np.imag(np.conj(field) * slope)


single_pass = 1 - np.exp(-alpha_ox * d_ox)
matched = march([1, 1j * N_ox], N_ox, d_ox)[:, -1]
matched_loss = 1 - power(1, 1j * N_ox) / power(*matched)
assert abs(matched_loss / single_pass - 1) < 1e-6

# --- Shielding by the growing film ---
r = np.exp(-alpha_film * growth)
effective_cycles = (1 - r**cycles) / (1 - r)
shielding = np.array([np.exp(-alpha_film * j * growth) for j in range(cycles)])
assert abs(shielding.sum() / effective_cycles - 1) < 1e-12
first_half = shielding[:cycles // 2].sum() / shielding.sum()

# Full wave calculation of the same exposure, with reflection and interference
oxide_top = march([1, 1j * N_si], N_ox, d_ox)[:, -1]
depths = k0 * growth * np.arange(cycles)
surface = march(oxide_top, N_film, d_film, depths)
incident = np.abs((surface[0] + surface[1] / 1j) / 2)**2
into_si = power(1, 1j * N_si) / incident
in_oxide = power(*oxide_top) / incident - into_si
wave_factor = in_oxide.sum() / (single_pass * effective_cycles)
si_per_pair = into_si.sum() / in_oxide.sum()

# --- Pairs, trapped holes and flat-band shift ---
lever = (d_ox - centroid) / (k_ox * eps0) + d_film / (k_film * eps0)
fluence = flux * exposure * effective_cycles


def trapped_holes(hole_fluence):
    return trap_density * (1 - np.exp(-cross_section * hole_fluence))


pairs = fluence * single_pass
holes = pairs * hole_yield
trapped = trapped_holes(holes)
shift = -q * trapped * lever

# Random hits on single-occupancy traps; tolerance covers counting noise.
rng = np.random.default_rng(7)
n_traps = 100000
area = n_traps / trap_density
sites = int(round(area / cross_section))
for factor in (1, 10):
    hits = rng.integers(0, sites, size=int(factor * holes * area))
    filled = len(np.unique(hits[hits < n_traps])) / n_traps
    assert abs(filled * trap_density / trapped_holes(factor * holes) - 1) < 0.03

# --- Poisson equation in the stack against the charge-lever formula ---
cells = 400
step = (d_ox + d_film) / cells
mid = (np.arange(cells) + 0.5) * step
eps = eps0 * np.where(mid < d_ox, k_ox, k_film)
charge = np.zeros(cells + 1)
last = int(round(2 * centroid / step))
charge[:last + 1] = q * trapped / last
charge[0] /= 2
charge[last] /= 2
matrix = (np.diag(-(eps[1:] + eps[:-1])) + np.diag(eps[1:-1], 1)
          + np.diag(eps[1:-1], -1)) / eps0


def silicon_displacement(gate_voltage):
    source = -charge[1:-1] * step / eps0
    source[-1] -= eps[-1] * gate_voltage / eps0
    potential = np.linalg.solve(matrix, source)
    return -eps[0] * potential[0] / step - charge[0]


D0, D1 = silicon_displacement(0.0), silicon_displacement(1.0)
poisson_shift = -D0 / (D1 - D0)
assert abs(poisson_shift / shift - 1) < 1e-6


def shift_for(absorbed_fraction):
    return -q * trapped_holes(fluence * absorbed_fraction * hole_yield) * lever


low = shift_for(1 - np.exp(-0.3 * alpha_ox * d_ox))
high = shift_for(1 - np.exp(-3.0 * alpha_ox * d_ox))
wave_shift = shift_for(single_pass * wave_factor)
oxide_field = q * trapped / (k_ox * eps0) / 1e8
thermal_eV = const.k * temperature / q
heating = flux * photon_eV * q / per_cm2

print(f"wavelength: {wavelength/nm:.0f} nm")
print(f"photon energy: {photon_eV:.2f} eV")
print(f"SiO2 gap (rough): {gap_eV:.1f} eV")
print(f"energy above gap: {photon_eV-gap_eV:.2f} eV")
print(f"gap cutoff wavelength: {cutoff/nm:.1f} nm")
print(f"two-band population, above gap: {pop_above:.3e}")
print(f"golden-rule population: {golden:.3e}")
print(f"sub-gap test photon: {sub_gap_eV:.1f} eV")
print(f"sub-gap population, 100x intensity: {pop_below:.0e}")
print(f"largest photon recoil of O atom: {recoil_eV:.2e} eV")
print(f"O2 ion to O atom, largest fraction: {ion_fraction:.3f}")
print(f"same for ion of photon energy: {ion_fraction*photon_eV:.2f} eV")
print(f"SiO2 thickness: {d_ox/nm:.0f} nm")
print(f"SiO2 absorption coefficient: {alpha_ox/per_cm:.1e} cm^-1")
print(f"single-pass absorbed fraction: {single_pass:.4f}")
print(f"Al2O3 absorption coefficient: {alpha_film/per_cm:.1e} cm^-1")
print(f"growth per cycle: {growth/nm:.1f} nm")
print(f"cycles: {cycles}")
print(f"final Al2O3 thickness: {d_film/nm:.0f} nm")
print(f"photon flux: {flux/per_cm2:.1e} cm^-2 s^-1")
print(f"plasma time per cycle: {exposure:.0f} s")
print(f"equivalent unshielded cycles: {effective_cycles:.2f}")
print(f"dose share of first half of cycles: {first_half:.3f}")
print(f"photon fluence reaching SiO2: {fluence/per_cm2:.3e} cm^-2")
print(f"pairs created in SiO2: {pairs/per_cm2:.3e} cm^-2")
print(f"hole yield at trap layer: {hole_yield:.2f}")
print(f"hole fluence at traps: {holes/per_cm2:.3e} cm^-2")
print(f"trap density: {trap_density/per_cm2:.1e} cm^-2")
print(f"capture cross-section: {cross_section*per_cm2:.1e} cm^2")
print(f"trapped holes: {trapped/per_cm2:.3e} cm^-2")
print(f"filled trap fraction: {trapped/trap_density:.3f}")
print(f"charge centroid from Si: {centroid/nm:.0f} nm")
print(f"relative permittivity SiO2, Al2O3: {k_ox:.1f}, {k_film:.1f}")
print(f"flat-band shift, formula: {shift*1e3:.1f} mV")
print(f"flat-band shift, Poisson: {poisson_shift*1e3:.1f} mV")
print(f"shift at 0.3x SiO2 absorption: {low*1e3:.1f} mV")
print(f"shift at 3x SiO2 absorption: {high*1e3:.1f} mV")
print(f"optical index SiO2: {N_ox.real:.2f} + {N_ox.imag:.3f}i")
print(f"optical index Al2O3: {N_film.real:.2f} + {N_film.imag:.3f}i")
print(f"optical index Si: {N_si.real:.2f} + {N_si.imag:.2f}i")
print(f"wave/single-pass absorption ratio: {wave_factor:.2f}")
print(f"shift with wave optics: {wave_shift*1e3:.1f} mV")
print(f"photons absorbed in Si per SiO2 pair: {si_per_pair:.1f}")
print(f"trapped-charge field in SiO2: {oxide_field:.3f} MV/cm")
print(f"breakdown field (rough): {breakdown:.0f} MV/cm")
print(f"process temperature: {temperature:.0f} K")
print(f"thermal energy kT: {thermal_eV:.3f} eV")
print(f"power carried by the light: {heating:.2e} W/cm^2")
print("no test failed")
```

It prints:

```
wavelength: 130 nm
photon energy: 9.54 eV
SiO2 gap (rough): 9.0 eV
energy above gap: 0.54 eV
gap cutoff wavelength: 137.8 nm
two-band population, above gap: 1.177e-05
golden-rule population: 1.178e-05
sub-gap test photon: 8.5 eV
sub-gap population, 100x intensity: 4e-21
largest photon recoil of O atom: 1.22e-08 eV
O2 ion to O atom, largest fraction: 0.889
same for ion of photon energy: 8.48 eV
SiO2 thickness: 10 nm
SiO2 absorption coefficient: 1.0e+05 cm^-1
single-pass absorbed fraction: 0.0952
Al2O3 absorption coefficient: 1.0e+06 cm^-1
growth per cycle: 0.1 nm
cycles: 100
final Al2O3 thickness: 10 nm
photon flux: 1.0e+13 cm^-2 s^-1
plasma time per cycle: 5 s
equivalent unshielded cycles: 63.53
dose share of first half of cycles: 0.622
photon fluence reaching SiO2: 3.176e+15 cm^-2
pairs created in SiO2: 3.023e+14 cm^-2
hole yield at trap layer: 0.05
hole fluence at traps: 1.511e+13 cm^-2
trap density: 1.0e+12 cm^-2
capture cross-section: 1.0e-14 cm^2
trapped holes: 1.403e+11 cm^-2
filled trap fraction: 0.140
charge centroid from Si: 1 nm
relative permittivity SiO2, Al2O3: 3.9, 9.0
flat-band shift, formula: -86.8 mV
flat-band shift, Poisson: -86.8 mV
shift at 0.3x SiO2 absorption: -28.4 mV
shift at 3x SiO2 absorption: -208.7 mV
optical index SiO2: 1.90 + 0.103i
optical index Al2O3: 2.20 + 1.035i
optical index Si: 0.30 + 1.50i
wave/single-pass absorption ratio: 2.22
shift with wave optics: -176.0 mV
photons absorbed in Si per SiO2 pair: 1.1
trapped-charge field in SiO2: 0.065 MV/cm
breakdown field (rough): 10 MV/cm
process temperature: 473 K
thermal energy kT: 0.041 eV
power carried by the light: 1.53e-05 W/cm^2
no test failed
```
